# Load Resistance for Maximum Read Swing of an Isolated Resistive Memory Cell: a numerical check

```python
# Result under test: a cell with two ohmic states R_low < R_high, in series with
# a load R across a fixed supply V, gives the largest output swing (difference of
# the load voltages in the two states) when R = sqrt(R_low * R_high).
# The largest swing is V*(sqrt(k)-1)/(sqrt(k)+1), with k = R_high/R_low.
# Quantities are in SI units inside the program (ohm, volt, second, kelvin), except
# the activation energy E_act in eV and the Boltzmann constant k_eV in eV/K.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def circuit_output(cell, load, supply, series=0.0, sense=np.inf):
    """Load voltage from Kirchhoff's equations; unknowns: driven node, output, current."""
    matrix = np.array([[1.0, 0.0, series],
                       [1.0, -1.0, -cell],
                       [0.0, 1.0 + load / sense, -load]])
    return np.linalg.solve(matrix, np.array([supply, 0.0, 0.0]))[1]


def circuit_swing(low, high, load, supply, **extra):
    return (circuit_output(low, load, supply, **extra)
            - circuit_output(high, load, supply, **extra))


def best_load(swing_of_load):
    """Numerical maximization over the logarithm of the load."""
    found = minimize_scalar(lambda u: -swing_of_load(np.exp(u)),
                            bounds=(np.log(10.0), np.log(1e10)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# The position of a maximum is found only to about the square root of rounding
# error, so positions are compared to 1e-5 and heights to 1e-9.
POSITION, HEIGHT = 1e-5, 1e-9

# --- main result for several resistance pairs
for low, high in [(1e4, 1.5e4), (3e3, 7e4), (1e4, 1e6), (1e3, 1e7)]:
    load, height = best_load(lambda R: circuit_swing(low, high, R, 1.0))
    root_k = np.sqrt(high / low)
    assert close(load, np.sqrt(low * high), POSITION)
    assert close(height, (root_k - 1) / (root_k + 1), HEIGHT)

# --- the stationary point is unique among positive loads
R, a, b = sp.symbols("R a b", positive=True)
slope = sp.factor(sp.diff(R / (R + a) - R / (R + b), R))
roots = sp.solve(sp.numer(slope), R)
assert len(roots) == 1 and sp.simplify(roots[0]**2 - a * b) == 0

# --- worked example
R_low, R_high, V = 1e4, 1e6, 0.2
k = R_high / R_low
g = np.sqrt(R_low * R_high)
R_best, S_best = best_load(lambda R: circuit_swing(R_low, R_high, R, V))
out_low = circuit_output(R_low, g, V)
out_high = circuit_output(R_high, g, V)
assert close(R_best, g, POSITION)
assert close(out_low, V * np.sqrt(k) / (1 + np.sqrt(k)), HEIGHT)
assert close(out_high, V / (1 + np.sqrt(k)), HEIGHT)
print(f"Low-state resistance: {R_low/1e3:.0f} kOhm")
print(f"High-state resistance: {R_high/1e3:.0f} kOhm")
print(f"Resistance ratio: {k:.0f}")
print(f"Supply voltage: {V:.2f} V")
print(f"Best load, numerical maximization: {R_best/1e3:.3f} kOhm")
print(f"Geometric mean of the resistances: {g/1e3:.3f} kOhm")
print(f"Output in low state at best load: {out_low*1e3:.2f} mV")
print(f"Output in high state at best load: {out_high*1e3:.2f} mV")
print(f"Largest swing: {S_best*1e3:.2f} mV")
print(f"Largest swing / supply: {S_best/V:.4f}")

# --- shape of the curve, its symmetry, and the midpoint of the two outputs
for x in [0.01, 0.1, 0.5, 2.0, 10.0, 100.0]:
    ratio = circuit_swing(R_low, R_high, x * g, V) / S_best
    mirrored = circuit_swing(R_low, R_high, g / x, V) / S_best
    bend = (np.sqrt(x) - 1 / np.sqrt(x))**2 * np.sqrt(k) / (1 + np.sqrt(k))**2
    assert close(ratio, 1 / (1 + bend), 1e-8) and close(ratio, mirrored, 1e-8)
    middle = (circuit_output(R_low, x * g, V) + circuit_output(R_high, x * g, V)) / 2
    assert (middle - V / 2) * (x - 1) > 1e-6 * V
middle_best = (out_low + out_high) / 2
assert close(middle_best, V / 2, HEIGHT)
print(f"Midpoint of the outputs at best load: {middle_best*1e3:.2f} mV")
for load in [1e4, 5e4, 2e5, 1e6]:
    s = circuit_swing(R_low, R_high, load, V)
    print(f"Swing at load {load/1e3:.0f} kOhm: {s*1e3:.2f} mV, "
          f"{100*s/S_best:.1f} % of largest")

# --- fixed cell voltage in the high state: no interior maximum
V_cell = 0.2


def fixed_cell_voltage(load):
    supply = V_cell / (1 - circuit_output(R_high, load, 1.0))
    return supply, circuit_swing(R_low, R_high, load, supply)


loads = np.geomspace(1e2, 1e8, 61)
swings = np.array([fixed_cell_voltage(load)[1] for load in loads])
assert np.all(np.diff(swings) > 0)
assert np.allclose(swings, V_cell * (R_high - R_low) * loads
                   / (R_high * (loads + R_low)), rtol=1e-7)
print(f"Fixed high-state cell voltage: {V_cell:.2f} V")
for load in [1e5, 1e6]:
    supply, s = fixed_cell_voltage(load)
    print(f"  load {load/1e3:.0f} kOhm: supply {supply:.3f} V, swing {s*1e3:.2f} mV")

# --- series resistance of lines and driver
r = 2e3
load_r, S_r = best_load(lambda R: circuit_swing(R_low, R_high, R, V, series=r))
assert close(load_r, np.sqrt((R_low + r) * (R_high + r)), POSITION)
print(f"Line and driver resistance (rough): {r/1e3:.0f} kOhm")
print(f"  best load {load_r/1e3:.2f} kOhm, swing {S_r*1e3:.2f} mV")

# --- finite resistance of the sensing input
R_in = 1e7
load_in, S_in = best_load(lambda R: circuit_swing(R_low, R_high, R, V, sense=R_in))
assert close(load_in, g * R_in / (R_in - g), POSITION)
assert close(S_in, S_best, HEIGHT)
heavy = [circuit_swing(R_low, R_high, R, V, sense=g / 2)
         for R in np.geomspace(1e2, 1e8, 61)]
assert np.all(np.diff(heavy) > 0)
print(f"Sensing input resistance (rough): {R_in/1e6:.0f} MOhm")
print(f"  best load {load_in/1e3:.2f} kOhm, swing {S_in*1e3:.2f} mV")


# --- high state with current (V0/R_high)*sinh(cell voltage/V0)
def sinh_swing(load, V0):
    high_output = brentq(lambda v: V0 / R_high * np.sinh((V - v) / V0) * load - v,
                         0.0, V, xtol=1e-16, rtol=1e-15)
    return circuit_output(R_low, load, V) - high_output


ohmic_limit, _ = best_load(lambda R: sinh_swing(R, 1e3))
assert close(ohmic_limit, g, 1e-4)
V0 = 0.25
load_sinh, S_sinh = best_load(lambda R: sinh_swing(R, V0))
print(f"Voltage scale of sinh conduction (rough): {V0:.2f} V")
print(f"  best load {load_sinh/1e3:.2f} kOhm, swing {S_sinh*1e3:.2f} mV")
print(f"  swing at the geometric-mean load: {sinh_swing(g, V0)*1e3:.2f} mV")

# --- warm operation: activated high state, metallic low state
T_room, T_hot, E_act, slope_T = 300.0, 358.0, 0.05, 1e-3
k_eV = constants.k / constants.e
hot_high = R_high * np.exp(E_act / k_eV * (1 / T_hot - 1 / T_room))
hot_low = R_low * (1 + slope_T * (T_hot - T_room))
print(f"Reference and hot temperature: {T_room:.0f} K, {T_hot:.0f} K")
print(f"Activation energy of high state (rough): {E_act:.2f} eV")
print(f"Temperature coefficient of low state (rough): {slope_T:.3f} per K")
print(f"  hot resistances {hot_low/1e3:.2f} kOhm, {hot_high/1e3:.1f} kOhm")
print(f"  hot best load {np.sqrt(hot_low*hot_high)/1e3:.2f} kOhm")
print(f"  hot swing at unchanged load {circuit_swing(hot_low, hot_high, g, V)*1e3:.2f} mV")

# --- spread of cell resistances, load unchanged
weak_low, weak_high = 2 * R_low, R_high / 3
print(f"Weak cell (rough spread): {weak_low/1e3:.0f} kOhm, {weak_high/1e3:.1f} kOhm")
print(f"  outputs {circuit_output(weak_low, g, V)*1e3:.2f} mV, "
      f"{circuit_output(weak_high, g, V)*1e3:.2f} mV")
print(f"  swing at unchanged load {circuit_swing(weak_low, weak_high, g, V)*1e3:.2f} mV")

# --- settling and thermal noise on the output capacitance
C = 1e-13
taus = []
for cell in (R_low, R_high):
    parallel = cell * g / (cell + g)
    tau = parallel * C
    taus.append(tau)
    run = solve_ivp(lambda t, v: ((V - v) / cell - v / g) / C, (0, tau), [0.0],
                    rtol=1e-9, atol=1e-13)
    assert close(run.y[0, -1], circuit_output(cell, g, V) * (1 - np.exp(-1)), 1e-6)
    # Johnson noise of the parallel resistance, filtered by the capacitance;
    # frequency is measured in units of 1/tau
    power = quad(lambda u: 4 * constants.k * T_room * parallel / tau
                 / (1 + (2 * np.pi * u)**2), 0, np.inf, epsabs=0)[0]
    assert close(power, constants.k * T_room / C, 1e-6)
noise = np.sqrt(constants.k * T_room / C)
print(f"Output capacitance (rough): {C*1e15:.0f} fF")
print(f"  time constants, low and high state: {taus[0]*1e9:.3f} ns, {taus[1]*1e9:.3f} ns")
print(f"  rms thermal noise: {noise*1e3:.3f} mV")

# --- self-heating and disturbance of the stored state
R_thermal, V_switch = 1e6, 0.5
heat = (V - out_low)**2 / R_low
print(f"Thermal resistance of cell (rough): {R_thermal:.0e} K/W")
print(f"  settled low-state power {heat*1e9:.2f} nW, heating {heat*R_thermal:.4f} K")
print(f"Switching threshold (rough): {V_switch:.2f} V")
print(f"  largest settled cell voltage at best load: {V - out_high:.4f} V")
assert V < V_switch


# --- array without selectors: full nodal solution, unselected lines floating,
# all unselected cells in the low state
def array_resistance(n, selected):
    conductance = np.full((n, n), 1 / R_low)
    conductance[0, 0] = 1 / selected
    laplacian = np.zeros((2 * n, 2 * n))
    laplacian[:n, n:] = -conductance
    laplacian[n:, :n] = -conductance.T
    np.fill_diagonal(laplacian, -laplacian.sum(axis=1))
    potential = np.zeros(2 * n)
    potential[0] = 1.0                      # selected row driven, selected column grounded
    floating = [i for i in range(2 * n) if i not in (0, n)]
    potential[floating] = np.linalg.solve(laplacian[np.ix_(floating, floating)],
                                          -laplacian[floating, 0])
    return 1 / (laplacian[0] @ potential)


n = 8
sneak = R_low * (2 / (n - 1) + 1 / (n - 1)**2)
array_low, array_high = array_resistance(n, R_low), array_resistance(n, R_high)
assert close(array_low, 1 / (1 / R_low + 1 / sneak), HEIGHT)
assert close(array_high, 1 / (1 / R_high + 1 / sneak), HEIGHT)
load_array, S_array = best_load(lambda R: circuit_swing(array_low, array_high, R, V))
assert close(load_array, np.sqrt(array_low * array_high), POSITION)
print(f"Array: {n} x {n} cells, unselected cells all low, sneak-path resistance {sneak/1e3:.3f} kOhm")
print(f"  apparent resistances {array_low/1e3:.3f} kOhm, {array_high/1e3:.3f} kOhm")
print(f"  best load {load_array/1e3:.3f} kOhm, swing {S_array*1e3:.2f} mV")
print(f"  swing at isolated-cell load {circuit_swing(array_low, array_high, g, V)*1e3:.2f} mV")

print("every check passed")
```

Running it gives:

```
Low-state resistance: 10 kOhm
High-state resistance: 1000 kOhm
Resistance ratio: 100
Supply voltage: 0.20 V
Best load, numerical maximization: 100.000 kOhm
Geometric mean of the resistances: 100.000 kOhm
Output in low state at best load: 181.82 mV
Output in high state at best load: 18.18 mV
Largest swing: 163.64 mV
Largest swing / supply: 0.8182
Midpoint of the outputs at best load: 100.00 mV
Swing at load 10 kOhm: 98.02 mV, 59.9 % of largest
Swing at load 50 kOhm: 157.14 mV, 96.0 % of largest
Swing at load 200 kOhm: 157.14 mV, 96.0 % of largest
Swing at load 1000 kOhm: 98.02 mV, 59.9 % of largest
Fixed high-state cell voltage: 0.20 V
  load 100 kOhm: supply 0.220 V, swing 180.00 mV
  load 1000 kOhm: supply 0.400 V, swing 196.04 mV
Line and driver resistance (rough): 2 kOhm
  best load 109.65 kOhm, swing 160.54 mV
Sensing input resistance (rough): 10 MOhm
  best load 101.01 kOhm, swing 163.64 mV
Voltage scale of sinh conduction (rough): 0.25 V
  best load 96.75 kOhm, swing 162.19 mV
  swing at the geometric-mean load: 162.18 mV
Reference and hot temperature: 300 K, 358 K
Activation energy of high state (rough): 0.05 eV
Temperature coefficient of low state (rough): 0.001 per K
  hot resistances 10.58 kOhm, 731.0 kOhm
  hot best load 87.94 kOhm
  hot swing at unchanged load 156.80 mV
Weak cell (rough spread): 20 kOhm, 333.3 kOhm
  outputs 166.67 mV, 46.15 mV
  swing at unchanged load 120.51 mV
Output capacitance (rough): 100 fF
  time constants, low and high state: 0.909 ns, 9.091 ns
  rms thermal noise: 0.204 mV
Thermal resistance of cell (rough): 1e+06 K/W
  settled low-state power 33.06 nW, heating 0.0331 K
Switching threshold (rough): 0.50 V
  largest settled cell voltage at best load: 0.1818 V
Array: 8 x 8 cells, unselected cells all low, sneak-path resistance 3.061 kOhm
  apparent resistances 2.344 kOhm, 3.052 kOhm
  best load 2.674 kOhm, swing 13.18 mV
  swing at isolated-cell load 1.34 mV
every check passed
```
